**Self-adjoint extensions of the $l=0$ radial Coulomb operator: digamma eigenvalue condition**

For $H=-\frac12d^2/dr^2-Z/r$ on the half line (Hartree units), functions behave as $u=u_0[1-2Zr\ln(2Zr)]+u_1r$ near the origin, and the extension $H_\beta$ is fixed by $u_1=\beta u_0$. With $E=-\kappa^2/2$ and $\nu=Z/\kappa$, the decaying solution has $m(E)=u_1/u_0=-2Z[\psi(1-\nu)-\ln\nu+1/2\nu+2\gamma-1]$, the levels solve $m(E)=\beta$, and $\beta=\infty$ (Friedrichs) gives $\nu=n$. The program asserts that $m$, the norm $N=\int u^2dr$, the Wronskian identity, orthogonality and the deep-level asymptotics agree with inward integration of the differential equation matched to Frobenius series, for real and complex $E$ and several $Z$. It asserts that finite elements for the regularized quadratic form, with inertia counting, reproduce the levels, their interlacing with $-Z^2/2n^2$, their rise with $\beta$, the hydrogen spectrum for $u_0=0$ and the Deser shift. Further assertions cover the factorization of the form, Hardy ratios of trial functions, the $1/\epsilon$ divergence of $\int_\epsilon(u'-u/r)^2dr$ (the gradient norm of the three-dimensional function $u/r$, up to a constant factor) for $u_0\ne0$, the threshold quantum defect against the zero-energy Bessel phase, the Ritz term, and two core models of radius $R$ solved by shooting. For $Z=1$, $\beta=2\ \text{bohr}^{-1}$ the output shows $\nu_1=0.5938776$, $E_1=-1.4176729\,E_h$ and $\delta_\infty=0.38790717$, with finite-element and digamma levels differing by at most $6.5\times10^{-8}Z^2E_h$.

## Numerical verification

```python
# Result under test (Hartree atomic units). H = -1/2 d^2/dr^2 - Z/r on (0,inf), l = 0.
# Near r = 0: u = u0*chi + u1*phi, chi = 1 - 2 Z r ln(2 Z r) + ..., phi = r + ...
# Extension H_beta: u1 = beta*u0. With E = -kappa^2/2, nu = Z/kappa, the decaying solution
# has m(E) = u1/u0 = -2 Z F(nu), F = psi(1-nu) - ln nu + 1/(2 nu) + 2 gamma - 1.
# Levels: m(E) = beta, one nu_n in each (n-1, n); beta = inf (Friedrichs): nu_n = n.
# delta_n = n - nu_n is the quantum defect; N = int u^2 dr for u0 = 1.
import numpy as np
import mpmath as mp
from numpy.polynomial import polynomial as P
from scipy.special import psi, j0, j1, y0, y1
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.constants import physical_constants

EV = physical_constants['Hartree energy in eV'][0]
G = np.euler_gamma
xg, wg = np.polynomial.legendre.leggauss(60)
xg, wg = (xg + 1) / 2, wg / 2

def F(nu):
    return psi(1 - nu) - np.log(nu) + 1 / (2 * nu) + 2 * G - 1
def m_formula(E, Z):
    return -2 * Z * F(Z / np.sqrt(-2 * E + 0j))
def norm_formula(nu, Z):
    return nu**3 / Z * (float(mp.psi(1, 1 - nu)) + 1 / nu + 1 / (2 * nu**2))
def nu_level(beta, Z, n):
    return brentq(lambda v: F(v) + beta / (2 * Z), n - 1 + 1e-9, n - 1e-9, xtol=1e-14)
def E_level(beta, Z, n):
    return -Z**2 / (2 * (n if np.isinf(beta) else nu_level(beta, Z, n))**2)

def frobenius(E, Z, r, terms=80):
    a, b = [0, 1], [1, 0]
    for k in range(2, terms):
        a.append((-2 * Z * a[k-1] - 2 * E * a[k-2]) / (k * (k - 1)))
        b.append((-2 * Z * b[k-1] - 2 * E * b[k-2] + 2 * Z * (2 * k - 1) * a[k]) / (k * (k - 1)))
    a, b, L = np.array(a), np.array(b), np.log(2 * Z * r)
    ph, dph = P.polyval(r, a), P.polyval(r, P.polyder(a))
    return (-2 * Z * ph * L + P.polyval(r, b),
            -2 * Z * (dph * L + ph / r) + P.polyval(r, P.polyder(b)), ph, dph)

def pair(E1, E2, Z):
    """m(E1), m(E2), int u v dr from inward integration of the differential equation."""
    k = np.sqrt(-2 * np.array([E1, E2]) + 0j)
    rmax = max(2 * Z / abs(k)**2 + 25 / k.real)
    rm = min(0.3 / Z, 1 / max(abs(k)))
    f = lambda r, y: [y[1], -2 * (E1 + Z / r) * y[0], y[3], -2 * (E2 + Z / r) * y[2], y[0] * y[2]]
    y = solve_ivp(f, (rmax, rm), np.array([1, -k[0], 1, -k[1], 0], complex),
                  method='DOP853', rtol=1e-12, atol=1e-13).y[:, -1]
    ms, u0s, inner = [], [], []
    for E, u, du in ((E1, y[0], y[1]), (E2, y[2], y[3])):
        c, dc, p, dp = frobenius(E, Z, rm)
        u0s.append(u * dp - du * p)
        ms.append((c * du - dc * u) / u0s[-1])
        c, _, p, _ = frobenius(E, Z, rm * xg**3)
        inner.append(c + ms[-1] * p)
    return ms[0], ms[1], -y[4] / (u0s[0] * u0s[1]) + np.sum(wg * 3 * rm * xg**2 * inner[0] * inner[1])

def decaying(E, Z, rend, l=0):
    k = np.sqrt(-2 * E)
    f = lambda r, y: [y[1], (l * (l + 1) / r**2 - 2 * (E + Z / r)) * y[0]]
    y = solve_ivp(f, (2 * Z / k**2 + 25 / k, rend), [1.0, -k], method='DOP853',
                  rtol=1e-12, atol=1e-13).y[:, -1]
    return y / np.hypot(*y)

def fem(betas, Z, N, nlev=3):
    """Linear finite elements for the regularised form q_beta; levels by inertia counting."""
    r = 80 / Z * (np.arange(N + 1) / N)**3
    h = np.diff(r)
    w = wg * h[:, None] / (r[:-1, None] + h[:, None] * xg)
    p11, p12, p22 = w @ (1 - xg)**2, w @ (xg * (1 - xg)), w @ xg**2
    p11[0], p12[0], p22[0] = np.log(2 * Z * h[0]) - 1.5, 0.5, 0.5
    Kd, Md = np.zeros(N + 1), np.zeros(N + 1)
    Kd[:-1] += 0.5 / h - Z * p11
    Kd[1:] += 0.5 / h - Z * p22
    Md[:-1] += h / 3
    Md[1:] += h / 3
    Ko, Mo = -0.5 / h - Z * p12, h / 6
    edge = np.repeat(np.array(betas) / 2 - Z, nlev)
    idx = np.tile(np.arange(1, nlev + 1), len(betas))
    lo, hi = np.full(idx.size, -10.0 * Z**2), np.zeros(idx.size)
    for _ in range(36):
        E = (lo + hi) / 2
        A = Kd[:N, None] - Md[:N, None] * E
        B = (Ko[:N-1, None] - Mo[:N-1, None] * E)**2
        d = A[0] + edge
        count = (d < 0).astype(int)
        for i in range(1, N):
            d = A[i] - B[i-1] / d
            count += d < 0
        hi, lo = np.where(count >= idx, E, hi), np.where(count >= idx, lo, E)
    return ((lo + hi) / 2).reshape(len(betas), nlev)

# Frobenius pair; end-point classification
for E, Z in ((-0.3, 1.0), (1j, 2.0)):
    c, dc, p, dp = frobenius(E, Z, 0.7)
    assert abs(c * dp - dc * p - 1) < 1e-11
for l in (0, 1):
    u, du = decaying(-0.3, 1.0, 1e-4, l)
    assert abs(1e-4 * du / u + l) < 1e-2
    print(f"l={l}, E=-0.3 Eh: exponent r u'/u at r=1e-4 bohr = {1e-4*du/u:.4f}")
growth = np.log(abs(frobenius(1j, 1.0, 8.0)[2] / frobenius(1j, 1.0, 6.0)[2]))
assert abs(growth - (2 - 0.5 * np.log(8 / 6))) < 0.1
mi, _, Ni = pair(1j, -1j, 1.0)
assert abs(mi - m_formula(1j, 1.0)) < 1e-8 and abs(mi.imag - 2 * Ni.real) < 1e-8
print(f"E=i Eh: m = {mi.real:.8f}{mi.imag:+.8f}i 1/bohr, 2N = {2*Ni.real:.8f} bohr")

# m(E), norm and Wronskian identity against the differential equation
for E, Z in ((-0.3, 1.0), (-0.9, 2.0), (-3.0, 1.5)):
    m, _, N = pair(E, E, Z)
    assert abs(m - m_formula(E, Z)) < 1e-8 * (1 + abs(m))
    assert abs(N / norm_formula(Z / np.sqrt(-2 * E), Z) - 1) < 1e-8
    print(f"Z={Z}, E={E} Eh: m ODE {m.real:.8f}, digamma {m_formula(E,Z).real:.8f} 1/bohr")
Ea, Eb = -0.8, -0.3
S = pair(Ea, Eb, 1.0)[2]
assert abs(m_formula(Ea, 1.0) - m_formula(Eb, 1.0) - 2 * (Ea - Eb) * S) < 1e-7
kap = 20.0
m_deep = pair(-kap**2 / 2, -kap**2 / 2, 1.0)[0].real
m_asym = -kap - 2 * (np.log(kap) + G - 1) + np.pi**2 / (3 * kap)
assert abs(m_deep - m_asym) < 1e-2   # next term is 2 zeta(3)/kappa^2
print(f"kappa=20 1/bohr: m ODE {m_deep:.5f}, asymptotic {m_asym:.5f} 1/bohr")

# factorisation of the form, Hardy inequality
Z = 1.3
u = lambda r: (r + r**3) * np.exp(-0.7 * r)
du = lambda r: (1 + 3 * r**2) * np.exp(-0.7 * r) - 0.7 * u(r)
I = lambda f: quad(f, 0, 80, limit=200)[0]
lhs = I(lambda r: du(r)**2 / 2 - Z * u(r)**2 / r)
rhs = I(lambda r: (du(r) - (1 / r - Z) * u(r))**2 / 2 - Z**2 * u(r)**2 / 2)
assert abs(lhs - rhs) < 1e-7 * abs(lhs)
for s in (0.75, 1.5):
    top = mp.quad(lambda r: r**(2 * s - 2) * mp.exp(-2 * r), [0, 1, 10, 50])
    bot = mp.quad(lambda r: (s / r - 1)**2 * r**(2 * s) * mp.exp(-2 * r), [0, 1, 10, 50])
    assert top / bot < 4 and abs(top / bot - 2 / s) < 1e-6
    print(f"Hardy ratio for r^{s} exp(-r): {float(top/bot):.6f}")

# finite elements: levels, count, interlacing, monotonicity, Friedrichs case
worst = 0
for Z, betas in ((2.0, [4.0, np.inf]), (1.0, [-2.0, 0.0, 2.0, 200.0, np.inf])):
    coarse, fine = fem(betas, Z, 1500), fem(betas, Z, 3000)
    ext = (4 * fine - coarse) / 3
    exact = np.array([[E_level(b, Z, n) for n in (1, 2, 3)] for b in betas])
    assert np.all(coarse > exact - 1e-7 * Z**2)
    worst = max(worst, abs(ext - exact).max() / Z**2)
    assert np.all(np.diff(ext, axis=0) > 0)
    hyd = -Z**2 / (2 * np.arange(1, 4)**2)
    assert np.all(ext[:-1] < hyd) and np.all(ext[:-1, 1:] > hyd[:-1])
assert worst < 5e-6
print(f"largest |E_FEM - E_digamma|/Z^2 = {worst:.1e} Eh")
print("Z=1: beta(1/bohr), n, nu_n, E digamma (Eh), E FEM (Eh)")
for i, b in enumerate(betas):
    for n in (1, 2, 3):
        print(f"  {b:6.1f} {n} {1/np.sqrt(-2*exact[i,n-1]):.7f} {exact[i,n-1]:.7f} {ext[i,n-1]:.7f}")
for n in (1, 2, 3):
    shift, deser = ext[3, n-1] - hyd[n-1], -2 / (200 * n**3)
    assert abs(shift / deser - 1) < 0.03
    print(f"beta=200, n={n}: shift FEM {shift:.3e}, 2aZ^3/n^3 {deser:.3e} Eh")

# worked example
Z, beta = 1.0, 2.0
nu1, E1, E2 = nu_level(beta, Z, 1), E_level(beta, Z, 1), E_level(beta, Z, 2)
print(f"example Z={Z}, beta={beta} 1/bohr, a={-1/beta} bohr, -beta/2Z={-beta/(2*Z)}")
print(f"psi(1-nu1)={psi(1-nu1):.7f}, -ln nu1={-np.log(nu1):.7f}")
print(f"1/(2nu1)={1/(2*nu1):.7f}, 2gamma-1={2*G-1:.7f}, F={F(nu1):.7f}")
N1, N2 = norm_formula(nu1, Z), norm_formula(nu_level(beta, Z, 2), Z)
ma, mb, S = pair(E1, E2, Z)
assert abs(ma - beta) < 1e-7 and abs(mb - beta) < 1e-7 and abs(S) < 1e-8 * np.sqrt(N1 * N2)
print(f"psi'(1-nu1)={float(mp.psi(1,1-nu1)):.6f}, N1={N1:.6f} bohr, kappa1={Z/nu1:.6f} 1/bohr")
print(f"|u(0)|^2={1/N1:.6f} 1/bohr, dE1/dbeta={1/(2*N1):.6f} Eh bohr")
print(f"E1={E1*EV:.4f} eV, E2={E2*EV:.4f} eV, Friedrichs E1={exact[4,0]*EV:.4f} eV")
eps = 1e-6
rr = eps * np.exp(np.log(0.3 / eps) * xg)
c, dc, p, dp = frobenius(E1, Z, rr)
grad = eps * np.log(0.3 / eps) * np.sum(wg * rr * (dc + beta * dp - (c + beta * p) / rr)**2)
assert abs(grad - 1) < 1e-3
print(f"eps*int_eps (u'-u/r)^2 dr at eps=1e-6 bohr, u0=1: {grad:.5f}")

# threshold defect from the zero-energy Bessel phase
c, dc, p, dp = frobenius(0.0, Z, 1.0)
uu, duu, z = c + beta * p, dc + beta * dp, np.sqrt(8 * Z)
f, df, g, dg = z * j1(z), z * z * j0(z) / 2, z * y1(z), z * z * y0(z) / 2
W = f * dg - df * g
d_bessel = np.arctan2(-(f * duu - df * uu) / W, (uu * dg - duu * g) / W) / np.pi
d_inf = np.arctan2(np.pi, beta / (2 * Z) + 2 * G - 1) / np.pi
assert abs(d_bessel - d_inf) < 1e-10
nu40 = nu_level(beta, Z, 40)
ritz = np.sin(np.pi * d_inf)**2 / (12 * np.pi**2 * nu40**2)
assert abs((40 - nu40 - d_bessel) / ritz - 1) < 1e-3
print(f"delta_inf formula {d_inf:.8f}, Bessel phase/pi {d_bessel:.8f}")
for n in (1, 2, 3, 40):
    print(f"delta_{n} = {n-nu_level(beta,Z,n):.8f}")
print(f"Ritz term at n=40: {ritz:.4e}")

# core models: constant potential -K0^2/2 for r < R, Coulomb outside
def core_level(K0, R, lo, hi):
    def mismatch(E):
        k = np.sqrt(K0**2 + 2 * E)
        u, du = decaying(E, Z, R)
        return k * np.cos(k * R) * u - np.sin(k * R) * du
    return brentq(mismatch, lo, hi, xtol=1e-11)
errs = []
for R in (0.002, 0.001):
    c, dc, p, dp = frobenius(0.0, Z, R)
    L0 = (dc + beta * dp) / (c + beta * p)
    x = brentq(lambda t: t / np.tan(t) - L0 * R, 0.1, 3.0, xtol=1e-15)
    errs.append(core_level(x / R, R, E1 - 0.1, E1 + 0.1) - E1)
    print(f"tuned well R={R} bohr: K0R={x:.6f}, E-E1={errs[-1]:.4e}, E1R/2N1={E1*R/(2*N1):.4e} Eh")
assert 1.8 < errs[0] / errs[1] < 2.3 and abs(errs[1] / (E1 * 0.001 / (2 * N1)) - 1) < 0.1
R = 0.02
K0 = np.sqrt(2 * Z / R)
L0 = K0 / np.tan(K0 * R)
c, dc, p, dp = frobenius(0.0, Z, R)
beta_R = (L0 * c - dc) / (dp - L0 * p)
sh_ode = core_level(K0, R, -0.55, -0.45) + Z**2 / 2
sh_dig = E_level(beta_R, Z, 2) + Z**2 / 2
assert abs(beta_R / (-3 / (Z * R**2)) - 1) < 0.1
assert abs(sh_ode / sh_dig - 1) < 5e-3 and abs(sh_ode / (2 * Z**4 * R**2 / 3) - 1) < 0.05
kR = Z / nu_level(beta_R, Z, 1) * R
assert kR > 50
print(f"cut-off core R={R} bohr: beta_R={beta_R:.1f}, -3/(ZR^2)={-3/(Z*R**2):.1f} 1/bohr")
print(f"1s shift: ODE {sh_ode:.5e}, digamma {sh_dig:.5e}, 2Z^4R^2/3 {2*Z**4*R**2/3:.5e} Eh")
print(f"deep level of H_(beta_R): kappa R = {kR:.1f}")
print("ALL CHECKS PASSED")
```

It prints:

```
l=0, E=-0.3 Eh: exponent r u'/u at r=1e-4 bohr = 0.0010
l=1, E=-0.3 Eh: exponent r u'/u at r=1e-4 bohr = -0.9999
E=i Eh: m = -0.26579511+5.45211537i 1/bohr, 2N = 5.45211537 bohr
Z=1.0, E=-0.3 Eh: m ODE -5.05609864, digamma -5.05609864 1/bohr
Z=2.0, E=-0.9 Eh: m ODE -0.84021726, digamma -0.84021726 1/bohr
Z=1.5, E=-3.0 Eh: m ODE 3.57780105, digamma 3.57780105 1/bohr
kappa=20 1/bohr: m ODE -24.97511, asymptotic -24.98140 1/bohr
Hardy ratio for r^0.75 exp(-r): 2.666667
Hardy ratio for r^1.5 exp(-r): 1.333333
largest |E_FEM - E_digamma|/Z^2 = 6.5e-08 Eh
Z=1: beta(1/bohr), n, nu_n, E digamma (Eh), E FEM (Eh)
    -2.0 1 0.3766531 -3.5244139 -3.5244138
    -2.0 2 1.4125405 -0.2505926 -0.2505926
    -2.0 3 2.4149824 -0.0857318 -0.0857318
     0.0 1 0.4869856 -2.1083264 -2.1083263
     0.0 2 1.5120857 -0.2186841 -0.2186841
     0.0 3 2.5143216 -0.0790912 -0.0790912
     2.0 1 0.5938776 -1.4176729 -1.4176729
     2.0 2 1.6093074 -0.1930599 -0.1930599
     2.0 3 2.6110154 -0.0733417 -0.0733417
   200.0 1 0.9900108 -0.5101408 -0.5101408
   200.0 2 1.9900166 -0.1262573 -0.1262573
   200.0 3 2.9900178 -0.0559271 -0.0559271
     inf 1 1.0000000 -0.5000000 -0.5000000
     inf 2 2.0000000 -0.1250000 -0.1250000
     inf 3 3.0000000 -0.0555556 -0.0555556
beta=200, n=1: shift FEM -1.014e-02, 2aZ^3/n^3 -1.000e-02 Eh
beta=200, n=2: shift FEM -1.257e-03, 2aZ^3/n^3 -1.250e-03 Eh
beta=200, n=3: shift FEM -3.716e-04, 2aZ^3/n^3 -3.704e-04 Eh
example Z=1.0, beta=2.0 1/bohr, a=-0.5 bohr, -beta/2Z=-1.0
psi(1-nu1)=-2.5174376, -ln nu1=0.5210820
1/(2nu1)=0.8419243, 2gamma-1=0.1544313, F=-1.0000000
psi'(1-nu1)=7.082316, N1=2.133057 bohr, kappa1=1.683849 1/bohr
|u(0)|^2=0.468811 1/bohr, dE1/dbeta=0.234405 Eh bohr
E1=-38.5768 eV, E2=-5.2534 eV, Friedrichs E1=-13.6057 eV
eps*int_eps (u'-u/r)^2 dr at eps=1e-6 bohr, u0=1: 1.00005
delta_inf formula 0.38790717, Bessel phase/pi 0.38790717
delta_1 = 0.40612235
delta_2 = 0.39069263
delta_3 = 0.38898465
delta_40 = 0.38791191
Ritz term at n=40: 4.7408e-06
tuned well R=0.002 bohr: K0R=1.557048, E-E1=-6.7390e-04, E1R/2N1=-6.6462e-04 Eh
tuned well R=0.001 bohr: K0R=1.562978, E-E1=-3.3481e-04, E1R/2N1=-3.3231e-04 Eh
cut-off core R=0.02 bohr: beta_R=-7750.3, -3/(ZR^2)=-7500.0 1/bohr
1s shift: ODE 2.57970e-04, digamma 2.57960e-04, 2Z^4R^2/3 2.66667e-04 Eh
deep level of H_(beta_R): kappa R = 154.7
ALL CHECKS PASSED
```
